# Fröhlich strengths of two-mode alloys from the inverse dielectric function, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: quantized longitudinal modes

With rough typical parameters for In$_{0.53}$Ga$_{0.47}$As, the two transverse polar vibrations add 1.21 and 1.16 to the static relative permittivity. They are almost equally polar. The two longitudinal vibrations nevertheless couple to electrons with dimensionless strengths $2.98\times10^{-3}$ and $11.62\times10^{-3}$, a ratio of 1 to 3.9. The missing ingredient is the electric field that the two vibrations share in a longitudinal wave.

The parameters are transverse (TO) energies of 28.0 and 31.7 meV and longitudinal (LO) energies of 28.9 and 33.7 meV. In each pair of numbers the InAs-like mode comes first and the GaAs-like mode second. The permittivity above the phonon frequencies, but below electronic excitation, is $\varepsilon_\infty=11.6$.

**The oscillators and their permittivity.** SI units are used, permittivities are relative, the electron has charge $-e$, and fields vary as $e^{-i\omega t}$. The crystal is treated as isotropic and undamped. Let $Q_j$ be the displacement of polar oscillator $j=1,2$ along the field $E$, scaled by the square root of its mass density, so that $\tfrac12\dot Q_j^2$ is a kinetic energy per volume. To second order, the remaining energy per volume at given $E$ is

$$U=\tfrac12\sum_j\omega_{Tj}^2Q_j^2-\sqrt{\varepsilon_0}\,E\sum_js_jQ_j-\tfrac12\varepsilon_0(\varepsilon_\infty-1)E^2 .$$

The real constants $s_j$ have the unit of frequency. A mechanical coupling between the oscillators would add a symmetric quadratic form in the $Q_j$. An orthogonal change of coordinates removes it and leaves the $s_j$ real, so $U$ already covers that case. Reversing the sign of a coordinate makes its $s_j$ positive. I take both $s_j$ nonzero and $\omega_{T1}<\omega_{T2}$.

The force is $-\partial U/\partial Q_j$ and the polarization is $-\partial U/\partial E$:

$$\ddot Q_j=-\omega_{Tj}^2Q_j+\sqrt{\varepsilon_0}\,s_jE,\qquad
P=\varepsilon_0(\varepsilon_\infty-1)E+\sqrt{\varepsilon_0}\sum_js_jQ_j .$$

At frequency $\omega$ the first equation gives $Q_j=\sqrt{\varepsilon_0}\,s_jE/(\omega_{Tj}^2-\omega^2)$. Inserting this in $D=\varepsilon_0E+P=\varepsilon_0\varepsilon(\omega)E$ gives

$$\varepsilon(\omega)=\varepsilon_\infty+\sum_j\frac{s_j^2}{\omega_{Tj}^2-\omega^2},\qquad
\varepsilon_s=\varepsilon(0)=\varepsilon_\infty+\sum_j\frac{s_j^2}{\omega_{Tj}^2}. \tag{1}$$

As a function of $x=\omega^2$, $\varepsilon$ has slope $\sum_js_j^2/(\omega_{Tj}^2-x)^2>0$ between its poles. It is positive from $x=0$ up to the first pole. Between the poles it rises from $-\infty$ to $+\infty$, and above the second it rises from $-\infty$ to $\varepsilon_\infty$. There is thus one zero in each of the last two intervals. Call the zeros $\omega_{L1}$ and $\omega_{L2}$; then

$$\omega_{T1}<\omega_{L1}<\omega_{T2}<\omega_{L2}. \tag{2}$$

On a common denominator, the numerator of $\varepsilon$ is a quadratic in $x$ with these zeros, and $\varepsilon\to\varepsilon_\infty$ at large $x$. Therefore

$$\varepsilon(\omega)=\varepsilon_\infty\frac{(\omega_{L1}^2-\omega^2)(\omega_{L2}^2-\omega^2)}{(\omega_{T1}^2-\omega^2)(\omega_{T2}^2-\omega^2)}. \tag{3}$$

Multiplying (1) and (3) by $\omega_{T1}^2-\omega^2$ and letting $\omega\to\omega_{T1}$ isolates $s_1^2$; the other pole gives $s_2^2$. With frequencies expressed as energies in meV,

$$s_1^2=11.6\,\frac{(28.9^2-28.0^2)(33.7^2-28.0^2)}{31.7^2-28.0^2}=11.6\,\frac{51.21\times351.69}{220.89}=945.8,$$

$$s_2^2=11.6\,\frac{(28.9^2-31.7^2)(33.7^2-31.7^2)}{28.0^2-31.7^2}=11.6\,\frac{(-169.68)(130.80)}{-220.89}=1165.5,$$

both in meV$^2$. The static contributions are $945.8/28.0^2=1.206$ and $1165.5/31.7^2=1.160$, so $\varepsilon_s=13.97$.

**The shared field.** Consider now a wave polarized along its wavevector $\mathbf q$. Let $q$ be far above the wavevector of light at the same frequency, so that the field is electrostatic, and far below the zone boundary, so that $\omega_{Tj}$ and $s_j$ are constants. Without free charge, $\mathbf q\cdot\mathbf D=0$. Since $\mathbf D$ is parallel to $\mathbf q$, it vanishes. Setting $\varepsilon_0E+P=0$ gives

$$E=-\frac{\sum_js_jQ_j}{\sqrt{\varepsilon_0}\,\varepsilon_\infty}. \tag{4}$$

Each oscillator is driven by a field that both produce. Putting (4) into the equation of motion gives $\ddot Q=-KQ$ with

$$K_{jl}=\omega_{Tj}^2\delta_{jl}+\frac{s_js_l}{\varepsilon_\infty}.$$

The energy per volume is the mechanical energy plus $\tfrac12\varepsilon_0\varepsilon_\infty E^2$, which includes the energy stored in the electronic polarization. By (4) the electric part is $\tfrac12(\sum_js_jQ_j)^2/\varepsilon_\infty$. The total is $\tfrac12(\dot Q^{\mathsf T}\dot Q+Q^{\mathsf T}KQ)$, whose force is $-KQ$, as required.

Let $e_i$ be the normalized eigenvectors of $K$, with components $e_{ji}$ and eigenvalues $\omega_i^2$, and write $p_i=\sum_js_je_{ji}$. The eigenvalue equation reads

$$(\omega_i^2-\omega_{Tj}^2)\,e_{ji}=\frac{s_jp_i}{\varepsilon_\infty}. \tag{5}$$

If $p_i$ vanished, only a component with $\omega_{Tj}=\omega_i$ could survive, and then $p_i=s_je_{ji}\neq0$, a contradiction. So $p_i\neq0$. The left side of (5) is then nonzero as well, which permits division by the bracket. Multiplying by $s_j$, summing over $j$ and cancelling $p_i$ leaves

$$1=\frac1{\varepsilon_\infty}\sum_j\frac{s_j^2}{\omega_i^2-\omega_{Tj}^2},$$

which is $\varepsilon(\omega_i)=0$. The normal frequencies are $\omega_{L1}$ and $\omega_{L2}$.

**The electron–phonon matrix element.** In a periodic volume $V$, one longitudinal mode contributes the displacement

$$\mathbf Q_j=\hat{\mathbf q}\,e_{ji}\sqrt{\frac{\hbar}{2V\omega_{Li}}}\left(a\,e^{i\mathbf q\cdot\mathbf r}+a^\dagger e^{-i\mathbf q\cdot\mathbf r}\right).$$

The prefactor follows from the energy. In a state of $n$ quanta the squared bracket averages to $2n+1$, so the potential energy is $V\cdot\tfrac12\omega_{Li}^2\cdot\hbar(2n+1)/(2V\omega_{Li})=\tfrac12\hbar\omega_{Li}(n+\tfrac12)$. This is half the oscillator energy, as it must be for a harmonic oscillator.

By (4), the amplitude of $a\,e^{i\mathbf q\cdot\mathbf r}$ in the field is $-p_i\sqrt{\hbar/(2V\omega_{Li})}/(\sqrt{\varepsilon_0}\,\varepsilon_\infty)$. Since $\mathbf E=-\nabla\phi$, it also equals $-iq$ times the amplitude of the potential. The electron's energy is $-e\phi$, so the coefficient of $a\,e^{i\mathbf q\cdot\mathbf r}$ in the interaction is

$$M_i(q)=\frac{ie}{q}\,\frac{p_i}{\sqrt{\varepsilon_0}\,\varepsilon_\infty}\sqrt{\frac{\hbar}{2V\omega_{Li}}} .$$

Squaring, and collecting what depends on the mode pattern, gives

$$|M_i(q)|^2=\frac{e^2\hbar\omega_{Li}}{2\varepsilon_0Vq^2}A_i,\qquad A_i=\frac{p_i^2}{\varepsilon_\infty^2\omega_{Li}^2}. \tag{6}$$

The dimensionless $A_i$ is what is meant here by the Fröhlich strength of mode $i$. It is positive, being the square of a nonzero real number.

Normalization turns it into a property of $\varepsilon$. Dividing (5) by its bracket, squaring, and summing over $j$ with $\sum_je_{ji}^2=1$ gives $1=(p_i^2/\varepsilon_\infty^2)\sum_js_j^2/(\omega_{Li}^2-\omega_{Tj}^2)^2$. Differentiating (1) gives $\varepsilon'(\omega)=2\omega\sum_js_j^2/(\omega_{Tj}^2-\omega^2)^2$. Together,

$$A_i=\frac{2}{\omega_{Li}\,\varepsilon'(\omega_{Li})}. \tag{7}$$

Near a simple zero, $1/\varepsilon\approx1/[\varepsilon'(\omega_{Li})(\omega-\omega_{Li})]$. The residue of $1/\varepsilon$ at $\omega_{Li}$ is therefore $A_i\omega_{Li}/2$.

**The sum.** Because the $e_i$ form a complete orthonormal set, $\sum_ip_i^2/\omega_{Li}^2=s^{\mathsf T}K^{-1}s$. To find this number, solve $Ky=s$. Written out, $\omega_{Tj}^2y_j+s_j(s\cdot y)/\varepsilon_\infty=s_j$. Dividing by $\omega_{Tj}^2$, multiplying by $s_j$, summing, and using $\sum_js_j^2/\omega_{Tj}^2=\varepsilon_s-\varepsilon_\infty$ gives

$$s\cdot y=(\varepsilon_s-\varepsilon_\infty)\left(1-\frac{s\cdot y}{\varepsilon_\infty}\right)
\quad\Longrightarrow\quad s\cdot y=\frac{\varepsilon_\infty(\varepsilon_s-\varepsilon_\infty)}{\varepsilon_s}.$$

Division by $\varepsilon_\infty^2$ yields

$$\sum_iA_i=\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty\varepsilon_s}=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}. \tag{8}$$

**Why the upper mode dominates.** In the example the diagonal elements of $K$ are $784.0+81.5=865.5$ and $1004.9+100.5=1105.4$ meV$^2$. The off-diagonal element is $\sqrt{945.8\times1165.5}/11.6=90.5$ meV$^2$, which is not small beside the diagonal difference of about 240 meV$^2$, so the oscillators mix.

Equation (5) fixes the relative signs. For the upper mode $\omega_{L2}^2-\omega_{Tj}^2$ is positive for both oscillators, and their polarizations add. For the lower mode the two differences have opposite signs, and the polarizations oppose each other. The contributions $s_je_{ji}$ are 29.16 and $-10.85$ meV in the lower mode, and 9.77 and 32.37 meV in the upper. Hence

$$A_1=\frac{(29.16-10.85)^2}{11.6^2\times28.9^2}=2.98\times10^{-3},\qquad
A_2=\frac{(9.77+32.37)^2}{11.6^2\times33.7^2}=11.62\times10^{-3}.$$

If the off-diagonal elements are deleted with all else fixed, the strengths become $8.12\times10^{-3}$ and $7.84\times10^{-3}$, nearly equal again. The shared field is therefore what makes them so unequal. In the limit $\omega_{T2}\to\omega_{T1}$ at fixed $s_j$, one combination of oscillators carries all the polarization and the orthogonal one carries none. By (2) the lower LO frequency is then squeezed onto the TO frequencies, and its strength vanishes.

**Scattering and energy shift.** Take a parabolic band of mass $m=0.043\,m_0$. For an electron at rest at zero temperature, second-order perturbation theory gives the shift $-\sum_{\mathbf q}|M_i|^2/(\hbar\omega_{Li}+\hbar^2q^2/2m)$. With $\sum_{\mathbf q}\to V\int q^2dq/2\pi^2$ and $q_0=\sqrt{2m\omega_{Li}/\hbar}$, the remaining integral is $\int_0^\infty dq/(1+q^2/q_0^2)=\pi q_0/2$. The shift is $-\alpha_i\hbar\omega_{Li}$, with

$$\alpha_i=\frac{e^2A_iq_0}{8\pi\varepsilon_0\hbar\omega_{Li}}=\frac{e^2A_i}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega_{Li}}} .$$

The values are $\alpha_1=0.0134$ and $\alpha_2=0.0484$, and the total shift is $-(0.0134\times28.9+0.0484\times33.7)=-2.02$ meV. The $A_i$ obey (8), but the $\alpha_i$ carry an extra $\omega_{Li}^{-1/2}$ and the $|M_i|^2$ an extra $\omega_{Li}$. Their sums are not fixed by the two permittivities alone.

For scattering from wavevector $k$ to $k'$, write $|M_i|^2=C_i/(Vq^2)$, with $C_i=e^2\hbar\omega_{Li}A_i/2\varepsilon_0$. The golden rule contains $(2\pi/\hbar)(V/4\pi^2)\int q^2dq\,d\mu$, where $\mu$ is the cosine of the angle between $\mathbf k$ and $\mathbf q$. The energy delta function, integrated over $\mu$, gives $m/(\hbar^2kq)$. What remains is $\int dq/q$ from $|k-k'|$ to $k+k'$:

$$W_i=\frac{C_imN_i}{2\pi\hbar^3k}\ln\frac{k+k'}{|k-k'|}
=\alpha_i\omega_{Li}\sqrt{\frac{\hbar\omega_{Li}}{E_k}}\;N_i\ln\frac{k+k'}{|k-k'|}. \tag{9}$$

Here $E_k$ is the initial kinetic energy, and $N_i$ is $n_i+1$ for emission and $n_i$ for absorption, with $n_i$ the thermal occupation. At 300 K, $n_2=0.373$. A 60 meV electron that emits an upper phonon keeps 26.3 meV, so $k'/k=0.662$ and the logarithm is 1.593. With $\omega_{L2}=51.2$ ps$^{-1}$, the rate is $0.0484\times51.2\times0.749\times1.373\times1.593=4.06$ ps$^{-1}$. The lower mode gives 1.10 ps$^{-1}$ for emission. Absorption adds 0.46 and 1.52 ps$^{-1}$, and the total is 7.15 ps$^{-1}$.

## Second derivation: poles of the inverse permittivity

The following is taken from the first half. The permittivity $\varepsilon(\omega)$ has poles at the TO frequencies $\omega_{Tj}$, with strengths $s_j^2$, and zeros at the LO frequencies $\omega_{Li}$; its product form is (3). Its limits are $\varepsilon_\infty=11.6$ above the phonons and $\varepsilon_s=13.97$ at zero frequency. $M_i(q)$ is the amplitude for an electron to absorb a phonon of mode $i$ and wavevector $q$ in volume $V$. The first derivation gave $|M_i|^2=e^2\hbar\omega_{Li}A_i/(2\varepsilon_0Vq^2)$ with $A_1=2.98\times10^{-3}$ and $A_2=11.62\times10^{-3}$. From these results, the second part derives the relation between $M_i$ and $\varepsilon$ again, without oscillator coordinates or eigenvectors.

The first derivation has given the two coupling strengths and their sum rule, and has traced the weakness of the lower mode to the electric field that the oscillators share. It remains to recover the strengths from the response to a test charge, and to examine common approximations, damping, free carriers and the limits of the model.
